**Inverse mass at Γ from Wannier hopping moments, and the error of a finite range**

The program computes $(1/m)_{ab}=-\hbar^{-2}\sum_R R_aR_b\,t(R)$, where $t(R)$ is the hopping between Wannier functions separated by the lattice vector $R$. It asserts that these moments agree with finite-difference curvatures of the diagonalized band, both for a hexagonal model and for an oblique one with off-diagonal masses. It also asserts that Wannier functions with random phases give the same hoppings, that selected hoppings match an independent Bessel-function integral, and that the hexagonal model's hoppings between different cells are negative out to 3.3 nm. The continuum law for the missing fraction of $1/m$ is tested to 10% on a finely spaced cubic lattice, and the polaron mass coefficient is tested by quadrature. For a gap of 6 eV and masses near $0.3\,m_e$, the output shows that hoppings within 0.35 nm miss about 60% of the inverse mass. A 1% error needs a cutoff of 1.98 nm, which grows to 2.75 nm when the gap is halved at fixed mass. Refining the mesh from $21^3$ to $41^3$ changes $1/m_{xx}$ by 0.04%.

## Verification by program

```python
"""Inverse mass tensor at Gamma from second moments of Wannier hoppings.

Result under test, for an isolated band E(k) = sum_R t(R) exp(i k.R):
    (1/m)_ab = -(1/hbar^2) sum_R R_a R_b t(R),
and the error made when only hoppings with |R| <= cutoff are kept.
Model: an s orbital per cell (energy gap) and a p orbital (energy 0) in the
middle of each bond, coupled by +V and -V to the s orbitals at its two ends.
A direct s-s hopping -direct may be added on each bond.
Units: eV, nm, free-electron masses. Reduced k means k.a_i/(2 pi).
"""
from collections import namedtuple
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ive, kv

HB2 = const.hbar**2 / (const.m_e * const.e) * 1e18   # hbar^2/m_e, eV nm^2
Model = namedtuple("Model", "cell bonds coupling gap direct")


def levels(k_reduced, model):
    """All band energies from diagonalization of the Bloch matrix."""
    phase = 2 * np.pi * (k_reduced @ model.bonds.T)
    size = len(model.bonds) + 1
    h = np.zeros(phase.shape[:-1] + (size, size), dtype=complex)
    h[..., 0, 0] = model.gap + 2 * model.direct * np.sum(1 - np.cos(phase), -1)
    h[..., 0, 1:] = model.coupling * (1 - np.exp(-1j * phase))
    h[..., 1:, 0] = np.conj(h[..., 0, 1:])
    return np.linalg.eigvalsh(h)


def band(k_cartesian, model):
    k = np.asarray(k_cartesian, dtype=float)
    return levels(k @ model.cell.T / (2 * np.pi), model)[..., -1]


def mesh_points(n):
    axis = np.arange(n) / n
    return np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1)


def hoppings(model, n):
    """Cell indices, lattice vectors and hoppings from an odd n^3 mesh."""
    energy = levels(mesh_points(n), model)[..., -1]
    t = np.fft.fftn(energy).real.ravel() / n**3
    index = np.rint(np.fft.fftfreq(n, 1 / n)).astype(int)
    cells = np.stack(np.meshgrid(index, index, index, indexing="ij"), -1)
    cells = cells.reshape(-1, 3)
    return cells, cells @ model.cell, t


def moment_mass(vectors, t, cutoff=np.inf):
    keep = np.linalg.norm(vectors, axis=1) <= cutoff
    r = vectors[keep]
    return -(r * t[keep, None]).T @ r / HB2


def curvature_mass(energy_function, h=0.003):
    """Inverse mass tensor from finite differences at Gamma."""
    unit = np.eye(3) * h
    out = np.zeros((3, 3))
    for a in range(3):
        for b in range(3):
            p, q = unit[a], unit[b]
            out[a, b] = (energy_function(p + q) - energy_function(p - q)
                         - energy_function(q - p) + energy_function(-p - q))
    return out / (4 * h * h * HB2)


def bond_formula(model):
    d = model.bonds @ model.cell
    weight = 2 * model.coupling**2 / model.gap + 2 * model.direct
    return (d * weight[:, None]).T @ d / HB2


def missing_fraction(x):
    """Continuum share of 1/m carried by hoppings beyond kappa*R = x."""
    return 2 / (3 * np.pi) * quad(lambda y: y * y * kv(2, y), x, x + 60)[0]


def cutoff_for_error(vectors, t, exact, target):
    """Smallest shell radius whose diagonal masses all meet the target."""
    distance = np.linalg.norm(vectors, axis=1)
    order = np.argsort(distance)
    ordered = distance[order]
    partial = np.cumsum(-t[order, None] * vectors[order]**2 / HB2, axis=0)
    for radius in np.unique(np.round(ordered[ordered < 4.8], 6)):
        last = np.searchsorted(ordered, radius + 1e-5) - 1
        if np.max(np.abs(partial[last] / np.diag(exact) - 1)) <= target:
            return radius
    raise RuntimeError("cutoff outside the search range")


# ---- the example -------------------------------------------------------
spacing, layer = 0.31, 0.25
hex_cell = np.array([[spacing, 0, 0],
                     [-spacing / 2, spacing * np.sqrt(3) / 2, 0],
                     [0, 0, layer]])
hex_bonds = np.array([[1, 0, 0], [0, 1, 0], [1, 1, 0], [0, 0, 1]])
v_plane, v_axis, gap = 2.3, 3.4, 6.0
film = Model(hex_cell, hex_bonds,
             np.array([v_plane, v_plane, v_plane, v_axis]), gap, 0.0)
n_mesh = 41
cells, vectors, t = hoppings(film, n_mesh)
distance = np.linalg.norm(vectors, axis=1)
exact = curvature_mass(lambda k: band(k, film))
from_moments = moment_mass(vectors, t)
assert np.allclose(from_moments, exact, atol=1e-5 * exact.max(), rtol=0)
assert np.allclose(bond_formula(film), exact, atol=1e-5 * exact.max(), rtol=0)

# The s-like band stays separate from all others.
all_levels = levels(mesh_points(21), film)
separation = all_levels[..., -1].min() - all_levels[..., -2].max()
width = np.ptp(all_levels[..., -1])
assert separation > 0.99 * gap

# An oblique lattice with direct hopping: off-diagonal masses must agree.
oblique = Model(np.array([[0.30, 0, 0], [0.10, 0.35, 0], [0.05, -0.08, 0.40]]),
                hex_bonds[[0, 1, 3, 2]], np.array([1.2, 0.8, 1.0, 0.6]),
                6.0, 0.1)
_, oblique_vectors, oblique_t = hoppings(oblique, 21)
oblique_exact = curvature_mass(lambda k: band(k, oblique))
oblique_moment = moment_mass(oblique_vectors, oblique_t)
scale = oblique_exact.max()
assert abs(oblique_exact[0, 1]) > 0.01 * scale
assert np.allclose(oblique_moment, oblique_exact, atol=1e-5 * scale, rtol=0)
assert np.allclose(bond_formula(oblique), oblique_exact,
                   atol=1e-5 * scale, rtol=0)

# Wannier functions with random phases and an explicit real-space matrix.
n_small, n_orb = 5, len(hex_bonds) + 1
small_cells = np.array(list(np.ndindex(n_small, n_small, n_small)))
n_cells = len(small_cells)


def cell_number(c):
    return np.ravel_multi_index(tuple(np.mod(c, n_small)), (n_small,) * 3)


h_real = np.zeros((n_cells * n_orb, n_cells * n_orb))
for c in small_cells:
    s_here = cell_number(c) * n_orb
    h_real[s_here, s_here] = gap
    for b, bond in enumerate(hex_bonds):
        p_here, s_next = s_here + 1 + b, cell_number(c + bond) * n_orb
        h_real[s_here, p_here] = h_real[p_here, s_here] = film.coupling[b]
        h_real[s_next, p_here] = h_real[p_here, s_next] = -film.coupling[b]
fourier = np.exp(2j * np.pi * small_cells @ small_cells.T / n_small)
# Project the real-space matrix on Bloch sums to obtain the band states.
states = np.zeros((n_cells * n_orb, n_cells), dtype=complex)
random = np.random.default_rng(4)
for j in range(n_cells):
    bloch = np.kron(fourier[:, j:j + 1], np.eye(n_orb)) / np.sqrt(n_cells)
    _, vec = np.linalg.eigh(bloch.conj().T @ h_real @ bloch)
    states[:, j] = bloch @ vec[:, -1] * np.exp(2j * np.pi * random.random())
wannier = states @ fourier.conj().T / np.sqrt(n_cells)
matrix_elements = wannier[:, 0].conj() @ h_real @ wannier
assert np.allclose(wannier.conj().T @ wannier, np.eye(n_cells), atol=1e-10)
small_t = hoppings(film, n_small)[2]
gauge_difference = np.max(np.abs(matrix_elements - small_t))
assert gauge_difference < 1e-10


# Hoppings by a second road: an integral over products of Bessel functions.
def bessel_hopping(n1, n2, n3):
    m = np.arange(-45, 46)

    def integrand(u):
        x, z = 2 * v_plane**2 * u * u, 2 * v_axis**2 * u * u
        plane = np.sum(ive(abs(n1 - m), x) * ive(abs(n2 - m), x)
                       * ive(abs(m), x))
        return np.exp(-(u * gap / 2)**2) * plane * ive(abs(n3), z) / u**2

    return -quad(integrand, 0, 3, epsabs=1e-11, limit=200)[0] / np.sqrt(np.pi)


def hopping_at(n1, n2, n3):
    return t[np.all(cells == [n1, n2, n3], axis=1)][0]


for trial in [(1, 0, 0), (0, 0, 1), (1, -1, 0), (2, 1, 3)]:
    assert abs(bessel_hopping(*trial) - hopping_at(*trial)) < 1e-7
assert np.all(t[(distance > 0.01) & (distance < 3.3)] < 0)

# Decay along the axis from the hoppings summed over each layer.
layer_t = np.array([t[cells[:, 2] == n].sum() for n in (10, 11)])
kappa_axis = 2 * np.arcsinh(gap / (4 * v_axis)) / layer
decay_seen = layer_t[1] / layer_t[0] * 1.1**1.5
assert abs(decay_seen / np.exp(-kappa_axis * layer) - 1) < 0.02

# Continuum error law on a cubic lattice with kappa times spacing = 0.4.
cubic = Model(np.eye(3), np.eye(3, dtype=int), np.ones(3), 0.8, 0.0)
_, cubic_vectors, cubic_t = hoppings(cubic, 61)
cubic_exact = np.trace(curvature_mass(lambda k: band(k, cubic)))
assert abs(missing_fraction(0) - 1) < 1e-6
for cut in (7.6, 10.1, 12.6):
    seen = 1 - np.trace(moment_mass(cubic_vectors, cubic_t, cut)) / cubic_exact
    # 10 percent allows for the finite spacing and the sharp shells
    assert abs(seen / missing_fraction(0.4 * cut) - 1) < 0.10

# ---- truncation of the example ----------------------------------------
masses = 1 / np.diag(exact)
dos_mass = np.prod(masses)**(1 / 3)
kappa = np.sqrt(dos_mass * gap / (2 * HB2))
rows = []
for cut in (0.35, 0.7, 1.1, 1.6, 2.1, 2.6, 3.2):
    partial = moment_mass(vectors, t, cut)
    error = 100 * (np.diag(partial) / np.diag(exact) - 1)
    mean_missing = -error.mean()
    estimate = 100 * missing_fraction(kappa * cut)
    count = np.sum((distance <= cut) & (distance > 0.01))
    rows.append((cut, count, error[0], error[2], 1 / partial[0, 0], estimate))
    if 1 < cut < 2.2:
        # an estimate only: the lattice decay differs from the continuum
        assert 0.6 < mean_missing / estimate < 1.6
assert np.all(np.diff([row[2] for row in rows]) > 0)

# The truncated band itself must have the curvature of the partial sum.
keep = distance <= 1.1
cut_curvature = curvature_mass(lambda k: np.sum(t[keep]
                                              * np.cos(vectors[keep] @ k)))
assert np.allclose(cut_curvature, moment_mass(vectors, t, 1.1),
                   atol=1e-4, rtol=0)
range_full = cutoff_for_error(vectors, t, exact, 0.01)

# Half the gap at the same mass: the range should grow by about sqrt(2).
narrow = film._replace(gap=gap / 2, coupling=film.coupling / np.sqrt(2))
_, narrow_vectors, narrow_t = hoppings(narrow, n_mesh)
narrow_exact = curvature_mass(lambda k: band(k, narrow))
assert np.allclose(narrow_exact, exact, atol=1e-4, rtol=0)
range_narrow = cutoff_for_error(narrow_vectors, narrow_t, narrow_exact, 0.01)
assert 1.25 < range_narrow / range_full < 1.6

mesh_rows = []
for n in (7, 11, 21, n_mesh):
    _, mesh_vectors, mesh_t = hoppings(film, n)
    mesh_rows.append((n, moment_mass(mesh_vectors, mesh_t)[0, 0]))
mesh_shift = 100 * (mesh_rows[-1][1] / mesh_rows[-2][1] - 1)

# ---- effects outside the model -----------------------------------------
def mass_change(changed):
    new = curvature_mass(lambda k: band(k, changed))
    return 100 * (exact[0, 0] / new[0, 0] - 1)


def slope_mass(k, h=1e-4):
    slope = (band([k + h, 0, 0], film) - band([k - h, 0, 0], film)) / (2 * h)
    return HB2 * k / slope


direct_test, gap_drop = 0.1, 0.1
direct_change = mass_change(film._replace(direct=direct_test))
gap_change = mass_change(film._replace(gap=gap - gap_drop))
temperature = 300.0
thermal_energy = 1.5 * const.k * temperature / const.e
k_thermal = brentq(lambda k: band([k, 0, 0], film) - gap - thermal_energy,
                   0.01, 3)
thermal_change = 100 * (slope_mass(k_thermal) / masses[0] - 1)
density = 1e19
k_fermi = (3 * np.pi**2 * density * 1e-21)**(1 / 3)
fermi_energy = band([k_fermi, 0, 0], film) - gap
fermi_change = 100 * (slope_mass(k_fermi) / masses[0] - 1)

# Weak-coupling polaron: second-order energy per unit coupling at momentum p,
# in units where hbar, the mass and the phonon frequency are one.
eps_fast, eps_static, phonon = 4.5, 9.0, 0.11


def polaron_energy(p):
    def integrand(q):
        a = 1 + q * q / 2
        return np.arctanh(p * q / a) / (p * q)
    return -np.sqrt(2) / np.pi * quad(integrand, 0, np.inf, epsabs=1e-12,
                                      epsrel=1e-11, limit=300)[0]


p_low, p_high = 0.05, 0.10
polaron_slope = (2 * (polaron_energy(p_high) - polaron_energy(p_low))
                 / (p_high**2 - p_low**2))
assert abs(-6 * polaron_slope - 1) < 0.01
rydberg = const.physical_constants["Rydberg constant times hc in eV"][0]
alpha = (1 / eps_fast - 1 / eps_static) * np.sqrt(rydberg * dos_mass / phonon)
polaron_change = 100 * (1 / (1 - alpha / 6) - 1)

# ---- output -------------------------------------------------------------
print(f"hbar^2/m_e = {HB2:.6f} eV nm^2")
print(f"in-plane spacing = {spacing:.2f} nm, layer spacing = {layer:.2f} nm")
print(f"gap = {gap:.1f} eV, V plane = {v_plane:.1f} eV, V axis = {v_axis:.1f} eV")
print(f"band separation = {separation:.3f} eV, s-band width = {width:.3f} eV")
print(f"1/m xx, yy, zz (moments) = {from_moments[0, 0]:.5f}, "
      f"{from_moments[1, 1]:.5f}, {from_moments[2, 2]:.5f} 1/m_e")
print(f"1/m xx, zz (curvature) = {exact[0, 0]:.5f}, {exact[2, 2]:.5f} 1/m_e")
print(f"mass xx, zz = {masses[0]:.4f}, {masses[2]:.4f} m_e")
print(f"oblique test 1/m xy: moments {oblique_moment[0, 1]:.5f}, "
      f"curvature {oblique_exact[0, 1]:.5f} 1/m_e")
print(f"largest random-gauge hopping difference = {gauge_difference:.1e} eV")
print(f"hopping in plane (1,0,0) = {hopping_at(1, 0, 0):.5f} eV")
print(f"hopping on axis (0,0,1) = {hopping_at(0, 0, 1):.5f} eV")
print(f"hopping (2,1,3) = {hopping_at(2, 1, 3):.3e} eV")
print(f"kappa continuum = {kappa:.3f} 1/nm, decay length = {1 / kappa:.3f} nm")
print(f"kappa on lattice axis = {kappa_axis:.3f} 1/nm")
print("cutoff nm | neighbours | error 1/m xx % | zz % | mass xx m_e | "
      "continuum missing %")
for cut, count, ex, ez, mx, estimate in rows:
    print(f"{cut:.2f} | {count:d} | {ex:.3f} | {ez:.3f} | {mx:.4f} | "
          f"{estimate:.3f}")
print(f"cutoff for 1 % error = {range_full:.3f} nm")
print(f"same at gap {gap / 2:.1f} eV, same mass = {range_narrow:.3f} nm, "
      f"ratio {range_narrow / range_full:.3f}")
for n, value in mesh_rows:
    print(f"mesh {n:d}^3: 1/m xx = {value:.6f} 1/m_e")
print(f"shift of 1/m xx, last two meshes = {mesh_shift:.5f} %")
print(f"negative direct s-s hopping, size {direct_test:.1f} eV: mass xx {direct_change:+.2f} %")
print(f"gap smaller by {gap_drop:.1f} eV: mass xx {gap_change:+.2f} %")
print(f"at {temperature:.0f} K, energy {thermal_energy:.4f} eV: "
      f"slope mass {thermal_change:+.2f} %")
print(f"at {density:.0e} cm^-3, Fermi energy {fermi_energy:.4f} eV: "
      f"slope mass {fermi_change:+.2f} %")
print(f"rough polar inputs: eps {eps_fast:.1f}, {eps_static:.1f}; "
      f"phonon {phonon:.2f} eV")
print(f"polaron coupling = {alpha:.3f}, mass {polaron_change:+.1f} %")
print("no test failed")
```

Running it gives:

```
hbar^2/m_e = 0.076200 eV nm^2
in-plane spacing = 0.31 nm, layer spacing = 0.25 nm
gap = 6.0 eV, V plane = 2.3 eV, V axis = 3.4 eV
band separation = 6.000 eV, s-band width = 7.129 eV
1/m xx, yy, zz (moments) = 3.33577, 3.33577, 3.16056 1/m_e
1/m xx, zz (curvature) = 3.33577, 3.16055 1/m_e
mass xx, zz = 0.2998, 0.3164 m_e
oblique test 1/m xy: moments 0.74978, curvature 0.74978 1/m_e
largest random-gauge hopping difference = 6.4e-15 eV
hopping in plane (1,0,0) = -0.36393 eV
hopping on axis (0,0,1) = -0.74997 eV
hopping (2,1,3) = -5.627e-04 eV
kappa continuum = 3.467 1/nm, decay length = 0.288 nm
kappa on lattice axis = 3.424 1/nm
cutoff nm | neighbours | error 1/m xx % | zz % | mass xx m_e | continuum missing %
0.35 | 8 | -58.723 | -61.074 | 0.7263 | 53.417
0.70 | 70 | -27.327 | -28.039 | 0.4125 | 24.398
1.10 | 242 | -12.043 | -10.344 | 0.3408 | 8.907
1.60 | 810 | -3.021 | -2.520 | 0.3091 | 2.281
2.10 | 1894 | -0.699 | -0.588 | 0.3019 | 0.543
2.60 | 3548 | -0.167 | -0.145 | 0.3003 | 0.123
3.20 | 6546 | -0.030 | -0.024 | 0.2999 | 0.020
cutoff for 1 % error = 1.982 nm
same at gap 3.0 eV, same mass = 2.749 nm, ratio 1.387
mesh 7^3: 1/m xx = 3.409794 1/m_e
mesh 11^3: 1/m xx = 3.380389 1/m_e
mesh 21^3: 1/m xx = 3.337059 1/m_e
mesh 41^3: 1/m xx = 3.335771 1/m_e
shift of 1/m xx, last two meshes = -0.03862 %
negative direct s-s hopping, size 0.1 eV: mass xx -10.19 %
gap smaller by 0.1 eV: mass xx -1.67 %
at 300 K, energy 0.0388 eV: slope mass +1.67 %
at 1e+19 cm^-3, Fermi energy 0.0558 eV: slope mass +2.40 %
rough polar inputs: eps 4.5, 9.0; phonon 0.11 eV
polaron coupling = 0.683, mass +12.8 %
no test failed
```
